# Oxide etching and redeposition in phosphoric acid containing dissolved silica: verification in Python

```python
"""
Net etch rate of silicon oxide in phosphoric acid containing dissolved silica.

Assumed surface law: a constant dissolution flux and first-order redeposition
give the oxide flux J = k_r*(C_star - C_surface), with C_star = k_d/k_r.
Result under test: behind a stagnant layer, on a fine flat pattern with nitride
area fraction f, the mean oxide flux is J = K*(C_x - C_bulk), where
  K   = k_r / (1 + (1-f)*k_r*delta/D)
  C_x = C_star - f*J_n*delta/D.
Symbols: k_d dissolution flux (mol/m2/s), k_r redeposition constant (m/s),
J_n silicon flux from nitride (mol/m2/s), delta layer thickness (m),
D diffusivity (m2/s), C concentrations (mol/m3). J > 0 means etching.
"""
import numpy as np
from scipy.constants import N_A
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import spsolve


def pattern_law(f, J_n, k_r, C_star, delta, D):
    """Return effective constant K and bulk changeover concentration C_x."""
    K = k_r / (1 + (1 - f) * k_r * delta / D)
    return K, C_star - f * J_n * delta / D


def stripe_flux(C_bulk, f, J_n, k_r, C_star, delta, D, pitch, nx=20):
    """Mean oxide flux from 2D steady diffusion over resolved stripes."""
    dx = pitch / 2 / nx
    n_nitride = int(round(f * nx))
    edges = [0.0]
    step = dx
    while edges[-1] < delta:
        edges.append(edges[-1] + step)
        step *= 1.12
    edges = np.array(edges) * delta / edges[-1]
    dz = np.diff(edges)
    centre = (edges[1:] + edges[:-1]) / 2
    nz = len(dz)
    matrix = lil_matrix((nx * nz, nx * nz))
    source = np.zeros(nx * nz)

    def link(i, j, conductance):
        matrix[i, i] += conductance
        matrix[j, j] += conductance
        matrix[i, j] -= conductance
        matrix[j, i] -= conductance

    wall = 1 / (1 / k_r + dz[0] / (2 * D))
    for ix in range(nx):
        for iz in range(nz):
            cell = iz * nx + ix
            if ix + 1 < nx:
                link(cell, cell + 1, D * dz[iz] / dx)
            if iz + 1 < nz:
                link(cell, cell + nx, D * dx / (centre[iz + 1] - centre[iz]))
        if ix < n_nitride:
            source[ix] += J_n * dx
        else:
            matrix[ix, ix] += wall * dx
            source[ix] += wall * dx * C_star
        top = (nz - 1) * nx + ix
        g_top = D * dx / (dz[-1] / 2)
        matrix[top, top] += g_top
        source[top] += g_top * C_bulk
    conc = spsolve(matrix.tocsc(), source)
    return np.mean(wall * (C_star - conc[n_nitride:nx]))


# ---- Test: random dissolution and redeposition events in a closed bath ----
gain, loss = 2.0, 0.1          # events per time; loss is per dissolved unit
n_max = 120
units = np.arange(n_max + 1)
generator = np.zeros((n_max + 1, n_max + 1))
for n in units:
    if n < n_max:
        generator[n + 1, n] += gain
        generator[n, n] -= gain
    if n > 0:
        generator[n - 1, n] += loss * n
        generator[n, n] -= loss * n
propagator = expm(generator * 7.0)
balance = gain / loss
master_means = []
for start in (5, 20, 40):
    mean = units @ propagator[:, start]
    master_means.append(mean)
    expected = balance + (start - balance) * np.exp(-loss * 7.0)
    assert abs(mean - expected) < 1e-6
assert master_means[0] > 5 and master_means[2] < 40
assert abs(master_means[1] - 20) < 1e-6

# ---- Test: resolved stripes with moderate transport resistance ----
scaled = dict(f=0.4, J_n=1.5, k_r=2.0, C_star=1.0, delta=1.0, D=1.0)
K_s, Cx_s = pattern_law(**scaled)
pitch_errors = []
for pitch in (0.2, 0.02):
    numeric = stripe_flux(0.0, pitch=pitch, **scaled)
    pitch_errors.append(abs(numeric / (K_s * Cx_s) - 1))
assert pitch_errors[1] < 0.02
assert 7 < pitch_errors[0] / pitch_errors[1] < 13   # first order in pitch
blanket_scaled = dict(scaled, f=0.0)
K_b, Cx_b = pattern_law(**blanket_scaled)
numeric = stripe_flux(0.3, pitch=0.2, **blanket_scaled)
assert abs(numeric / (K_b * (Cx_b - 0.3)) - 1) < 1e-8

# ---- Worked example: round model parameters ----
nm_min = 1e-9 / 60
M_Si, M_O, M_N = 28.086e-3, 15.999e-3, 14.007e-3      # kg/mol
rho_oxide, rho_nitride, rho_bath = 2200.0, 3000.0, 1600.0   # kg/m3
R_intrinsic, R_nitride = 0.20, 5.0                    # nm/min
k_r, D, delta, f = 2.1e-8, 5e-10, 50e-6, 0.5
area, volume = 5.0, 0.050                             # m2, m3
start_ppm, target_S = 80.0, 1000.0
v_oxide = (M_Si + 2 * M_O) / rho_oxide
si_density_nitride = 3 * rho_nitride / (3 * M_Si + 4 * M_N)
k_d = R_intrinsic * nm_min / v_oxide
J_n = R_nitride * nm_min * si_density_nitride
C_star = k_d / k_r
ppm = M_Si / rho_bath * 1e6                           # ppm per mol/m3
site_density = (N_A / v_oxide) ** (2 / 3)
k_site = k_d * N_A / site_density
params = dict(f=f, J_n=J_n, k_r=k_r, C_star=C_star, delta=delta, D=D)
blanket = dict(params, f=0.0)
K, C_x = pattern_law(**params)
K_blanket, C_x_blanket = pattern_law(**blanket)
rate_unit = v_oxide / nm_min                          # nm/min per flux

# Changeover and selectivity from stripes resolved at 1 micrometre pitch
pitch = 1e-6
flux_a = stripe_flux(0.0, pitch=pitch, **params)
flux_b = stripe_flux(C_star, pitch=pitch, **params)
C_x_numeric = C_star * flux_a / (flux_a - flux_b)
assert abs((C_star - C_x_numeric) / (C_star - C_x) - 1) < 0.02
C_target = C_x - R_nitride / (target_S * rate_unit * K)
S_numeric = R_nitride / (rate_unit
                         * stripe_flux(C_target, pitch=pitch, **params))
assert abs(S_numeric / target_S - 1) < 0.03
between = 100.0 / ppm
assert C_x < between < C_star
assert stripe_flux(between, pitch=pitch, **params) < 0
assert stripe_flux(between, pitch=pitch, **blanket) > 0

# ---- Bath loading: quasi-steady formulas ----
C_0 = start_ppm / ppm
tau = volume / (area * (1 - f) * K)
C_inf = C_star + f * J_n / ((1 - f) * k_r)
t_x = tau * np.log((C_inf - C_0) / (C_inf - C_x))


def oxide_loss(t):
    """Net thickness removed from the top oxide (nm) after time t (s)."""
    integral = (C_x - C_inf) * t - (C_inf - C_0) * tau * np.expm1(-t / tau)
    return v_oxide * 1e9 * K * integral


t_zero = brentq(oxide_loss, 1.2 * t_x, 4 * t_x)

# ---- Test: transient diffusion layer joined to the finite bath ----
n_layer = 20
dz = delta / n_layer
cell_size = np.full(n_layer + 1, dz)
cell_size[0] = dz / 2
cell_size[-1] = volume / area - delta + dz / 2
i_loss, i_one = n_layer + 1, n_layer + 2
system = np.zeros((n_layer + 3, n_layer + 3))
for i in range(n_layer):
    for here, there in ((i, i + 1), (i + 1, i)):
        system[here, here] -= D / dz / cell_size[here]
        system[here, there] += D / dz / cell_size[here]
system[0, 0] -= (1 - f) * k_r / cell_size[0]
system[0, i_one] += (f * J_n + (1 - f) * k_d) / cell_size[0]
system[i_loss, 0] = -v_oxide * 1e9 * k_r
system[i_loss, i_one] = v_oxide * 1e9 * k_d
initial = np.r_[np.full(n_layer + 1, C_0), 0.0, 1.0]


def transient(t):
    return expm(system * t) @ initial


t_x_numeric = brentq(lambda t: transient(t)[0] - C_star,
                     0.3 * t_x, 2 * t_x, xtol=1e-3)
peak_numeric = transient(t_x_numeric)[i_loss]
peak = oxide_loss(t_x)
assert abs(t_x_numeric / t_x - 1) < 0.01
assert abs(peak_numeric / peak - 1) < 0.01
assert abs(transient(t_zero)[i_loss]) < 0.02 * peak
assert abs(transient(t_x)[n_layer] / C_x - 1) < 0.002
for t in (0.8 * t_x_numeric, 1.2 * t_x_numeric):
    assert transient(t)[i_loss] < peak_numeric

# ---- Numbers for the text ----
print("Master equation: balance at", balance, "units; time 7, loss 0.1")
print("  means from 5, 20, 40 units:", np.round(master_means, 3))
print("Scaled stripes, silica-free bulk, pitch/delta 0.2 and 0.02: relative errors",
      np.round(pitch_errors, 4))
print(f"Oxide, nitride, bath density: {rho_oxide:.0f}, "
      f"{rho_nitride:.0f}, {rho_bath:.0f} kg/m3")
print(f"Intrinsic oxide rate: {R_intrinsic:.2f} nm/min")
print(f"Nitride rate: {R_nitride:.1f} nm/min")
print(f"k_r: {k_r:.2e} m/s; D: {D:.1e} m2/s; delta: {delta*1e6:.0f} um")
print(f"Nitride fraction: {f}; area: {area} m2; volume: {volume*1e3:.0f} L")
print(f"Oxide molar volume: {v_oxide:.4e} m3/mol")
print(f"Si density in nitride: {si_density_nitride:.4e} mol/m3")
print(f"Site density: {site_density*1e-18:.3f} nm^-2")
print(f"Site rate constant k_1: {k_site*60:.3f} per min")
print(f"k_d: {k_d:.4e} mol/m2/s")
print(f"J_n: {J_n:.4e} mol/m2/s")
print(f"Conversion: 1 mol/m3 = {ppm:.3f} ppm Si")
print(f"C_star: {C_star:.4f} mol/m3 = {C_star*ppm:.2f} ppm Si")
print(f"B = k_r*delta/D: {k_r*delta/D:.5f}")
print(f"K patterned: {K:.5e} m/s; blanket: {K_blanket:.5e} m/s")
print(f"Changeover shift: {C_star-C_x:.4f} mol/m3 = "
      f"{(C_star-C_x)*ppm:.2f} ppm Si")
print(f"C_x patterned: {C_x:.4f} mol/m3 = {C_x*ppm:.2f} ppm Si")
print(f"C_x from resolved 1 um stripes: {C_x_numeric*ppm:.2f} ppm Si")
print("Bulk ppm Si | blanket nm/min | patterned nm/min | selectivity")
for value in (0, 40, 80, 90, 100, 110):
    rate_b = rate_unit * K_blanket * (C_x_blanket - value / ppm)
    rate_p = rate_unit * K * (C_x - value / ppm)
    ratio = f"{R_nitride/rate_p:.1f}" if rate_p > 0 else "deposition"
    print(f"  {value:3d} | {rate_b:+.5f} | {rate_p:+.5f} | {ratio}")
print(f"Silica for selectivity {target_S:.0f}: {C_target*ppm:.2f} ppm Si")
print(f"Selectivity there from resolved stripes: {S_numeric:.1f}")
print(f"Bath start: {start_ppm:.0f} ppm Si = {C_0:.4f} mol/m3")
initial_rise = area / volume * (f * J_n + (1 - f) * K * (C_x - C_0))
print(f"Initial silica rise: {initial_rise*60*ppm:.4f} ppm/min")
print(f"tau: {tau/86400:.2f} days; formal C_inf: {C_inf*ppm:.0f} ppm Si")
print(f"Changeover time: {t_x/60:.2f} min; "
      f"transient model: {t_x_numeric/60:.2f} min")
print(f"Nitride removed by then: {R_nitride*t_x/60:.1f} nm")
print(f"Peak oxide loss: {peak:.4f} nm; transient model: "
      f"{peak_numeric:.4f} nm")
print(f"Net top-oxide loss back to zero at: {t_zero/60:.2f} min")
print("OK")
```

It prints:

```
Master equation: balance at 20.0 units; time 7, loss 0.1
  means from 5, 20, 40 units: [12.551 20.    29.932]
Scaled stripes, silica-free bulk, pitch/delta 0.2 and 0.02: relative errors [0.0301 0.003 ]
Oxide, nitride, bath density: 2200, 3000, 1600 kg/m3
Intrinsic oxide rate: 0.20 nm/min
Nitride rate: 5.0 nm/min
k_r: 2.10e-08 m/s; D: 5.0e-10 m2/s; delta: 50 um
Nitride fraction: 0.5; area: 5.0 m2; volume: 50 L
Oxide molar volume: 2.7311e-05 m3/mol
Si density in nitride: 6.4155e+04 mol/m3
Site density: 7.863 nm^-2
Site rate constant k_1: 0.561 per min
k_d: 1.2205e-07 mol/m2/s
J_n: 5.3462e-06 mol/m2/s
Conversion: 1 mol/m3 = 17.554 ppm Si
C_star: 5.8120 mol/m3 = 102.02 ppm Si
B = k_r*delta/D: 0.00210
K patterned: 2.09780e-08 m/s; blanket: 2.09560e-08 m/s
Changeover shift: 0.2673 mol/m3 = 4.69 ppm Si
C_x patterned: 5.5447 mol/m3 = 97.33 ppm Si
C_x from resolved 1 um stripes: 97.34 ppm Si
Bulk ppm Si | blanket nm/min | patterned nm/min | selectivity
    0 | +0.19958 | +0.19060 | 26.2
   40 | +0.12133 | +0.11227 | 44.5
   80 | +0.04308 | +0.03394 | 147.3
   90 | +0.02352 | +0.01435 | 348.3
  100 | +0.00396 | -0.00523 | deposition
  110 | -0.01561 | -0.02481 | deposition
Silica for selectivity 1000: 94.78 ppm Si
Selectivity there from resolved stripes: 995.0
Bath start: 80 ppm Si = 4.5574 mol/m3
Initial silica rise: 0.2826 ppm/min
tau: 11.03 days; formal C_inf: 4571 ppm Si
Changeover time: 61.43 min; transient model: 61.52 min
Nitride removed by then: 307.2 nm
Peak oxide loss: 1.0418 nm; transient model: 1.0448 nm
Net top-oxide loss back to zero at: 122.95 min
OK
```
